# Fixed charge or fixed potential: floating polysilicon lines in a Poisson solver: verification in Python

```python
"""Floating polysilicon lines with prescribed charges, by superposition.

Result under test: c V = K (lam - lam0), where
  u_j   Laplace solution with line j at 1 and other conductors at 0
  c_ij  charge on line i in field u_j (atomic units, dimensionless)
  lam   prescribed line charges (e/nm), V line potentials (V)
  lam0  line charges induced by insulator charge q: -sum(q*u_i)
  K     e/(4 pi eps0) in V nm
c must be symmetric, and all charges including the substrate sum to zero.
Side walls are mirror planes; the top has zero normal field.
Lengths are in nm. The potential grid is a finite-volume network.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import ellipk

FOURPI = 4 * np.pi
K = sc.e / (FOURPI * sc.epsilon_0) * 1e9
TO_PF_M = FOURPI * sc.epsilon_0 * 1e12
WIDTH, T_OX, Y_POLY, Y_MASK, Y_UNIFORM = 1000., 100., 200., 300., 400.
LINES = [(200., 300.), (400., 550.), (700., 800.)]
TRENCHES = [(300., 400.), (550., 700.)]
EPS_OX, EPS_MASK = 3.9, 3.0
FLOOR_UC, MASK_UC = 0.2, -0.05
UC_TO_E_NM2 = 1e-2 / sc.e * 1e-18
LAM = np.array([2.0, 5.0, 2.5])


def network(x, y, eps):
    """Symmetric finite-volume matrix of -div(eps grad), natural zero flux."""
    dx, dy = np.diff(x)[:, None], np.diff(y)[None, :]
    gx = np.zeros((len(x) - 1, len(y)))
    gx[:, :-1] += eps * dy / 2
    gx[:, 1:] += eps * dy / 2
    gx /= dx
    gy = np.zeros((len(x), len(y) - 1))
    gy[:-1] += eps * dx / 2
    gy[1:] += eps * dx / 2
    gy /= dy
    n = len(x) * len(y)
    idx = np.arange(n).reshape(len(x), len(y))
    a = np.r_[idx[:-1].ravel(), idx[:, :-1].ravel()]
    b = np.r_[idx[1:].ravel(), idx[:, 1:].ravel()]
    links = coo_matrix((np.r_[gx.ravel(), gy.ravel()], (a, b)),
                       shape=(n, n)).tocsr()
    links = links + links.T
    return (diags(np.asarray(links.sum(axis=1)).ravel()) - links).tocsr()


def fields(A, bodies, ground, charge=None):
    """Unit-potential fields, then the field of charge with bodies grounded."""
    n = ground.size
    extra = 0 if charge is None else 1
    phi = np.zeros((n, len(bodies) + extra))
    fixed = ground.copy()
    for j, body in enumerate(bodies):
        phi[body, j] = 1.0
        fixed |= body
    free = np.flatnonzero(~fixed)
    rows = A[free]
    rhs = -(rows @ phi)
    if extra:
        rhs[:, -1] += FOURPI * K * charge[free]
    lu = splu(rows[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    phi[free] = lu.solve(rhs)
    return phi


def structure(h, top=2000., eps_poly=1.0):
    x = np.arange(round(WIDTH / h) + 1) * h
    s = np.linspace(0, 1, round(250 / h) + 1)[1:]
    y = np.r_[np.arange(round(Y_UNIFORM / h) + 1) * h,
              Y_UNIFORM + (top - Y_UNIFORM) * np.expm1(3 * s) / np.expm1(3)]
    xc, yc = np.meshgrid((x[1:] + x[:-1]) / 2, (y[1:] + y[:-1]) / 2,
                         indexing="ij")
    X, Y = np.meshgrid(x, y, indexing="ij")
    eps = np.where(yc < T_OX, EPS_OX, 1.0)
    q = np.zeros(X.shape)
    bodies = []
    j0, j1, j2 = (round(v / h) for v in (T_OX, Y_POLY, Y_MASK))
    for a, b in LINES:
        over = (xc > a) & (xc < b)
        eps[over & (yc > T_OX) & (yc < Y_POLY)] = eps_poly
        eps[over & (yc > Y_POLY) & (yc < Y_MASK)] = EPS_MASK
        bodies.append(((X >= a) & (X <= b) & (Y >= T_OX)
                       & (Y <= Y_POLY)).ravel())
        for edge in (a, b):
            i = round(edge / h)
            half = MASK_UC * UC_TO_E_NM2 * h / 2
            q[i, j1:j2] += half
            q[i, j1 + 1:j2 + 1] += half
    for a, b in TRENCHES:
        i0, i1 = round(a / h), round(b / h)
        half = FLOOR_UC * UC_TO_E_NM2 * h / 2
        q[i0:i1, j0] += half
        q[i0 + 1:i1 + 1, j0] += half
    return dict(h=h, x=x, y=y, eps=eps, A=network(x, y, eps), bodies=bodies,
                ground=(Y == 0).ravel(), q=q.ravel(), shape=X.shape)


def floating_potentials(g):
    phi = fields(g["A"], g["bodies"], g["ground"], g["q"])
    B = np.array(g["bodies"], float)
    unit = phi[:, :-1]
    c = B @ (g["A"] @ unit) / FOURPI
    lam0 = -g["q"] @ unit
    V = np.linalg.solve(c, K * (LAM - lam0))
    return c, lam0, V, phi


def contour_charge(g, u, a, b):
    """Gauss integral on a rectangle enclosing line and resist, by nodes."""
    h, y = g["h"], g["y"]
    i0, i1 = round((a - 40) / h), round((b + 40) / h)
    j0, j1 = round(50 / h), round(350 / h)
    J, I = slice(j0, j1 + 1), slice(i0, i1 + 1)
    e = np.where(y[J] < T_OX, EPS_OX, 1.0)
    e[np.isclose(y[J], T_OX)] = (EPS_OX + 1) / 2
    side = e * (u[i1 + 1, J] - u[i1 - 1, J] + u[i0 - 1, J] - u[i0 + 1, J])
    cap = (u[I, j1 + 1] - u[I, j1 - 1]
           + EPS_OX * (u[I, j0 - 1] - u[I, j0 + 1]))
    return -(trapezoid(side) + trapezoid(cap)) / 2 / FOURPI


def surface_gradient_charge(g, u, a, b):
    """Pointwise one-sided gradient integrated over the line's own surface."""
    h = g["h"]
    i0, i1, j0, j1 = (round(v / h) for v in (a, b, T_OX, Y_POLY))
    J, I = slice(j0, j1 + 1), slice(i0, i1 + 1)

    def slope(u0, u1, u2):
        return (-3 * u0 + 4 * u1 - u2) / 2
    total = trapezoid(slope(u[i0, J], u[i0 - 1, J], u[i0 - 2, J]))
    total += trapezoid(slope(u[i1, J], u[i1 + 1, J], u[i1 + 2, J]))
    total += EPS_OX * trapezoid(slope(u[I, j0], u[I, j0 - 1], u[I, j0 - 2]))
    total += EPS_MASK * trapezoid(slope(u[I, j1], u[I, j1 + 1], u[I, j1 + 2]))
    return -total / FOURPI


def substrate_slope(g, u):
    return (-3 * u[:, 0] + 4 * u[:, 1] - u[:, 2]) / (2 * g["h"])


def energy_matrix(g, U):
    """(1/4pi) integral of eps grad u_i . grad u_j for bilinear cells."""
    dx, dy = np.diff(g["x"])[:, None], np.diff(g["y"])[None, :]
    px, py = np.diff(U, axis=0), np.diff(U, axis=1)
    total = 0
    for p0, p1, w in ((px[:, :-1], px[:, 1:], g["eps"] * dy / dx),
                      (py[:-1], py[1:], g["eps"] * dx / dy)):
        mean, half = (p0 + p1) / 2, (p1 - p0) / 2
        total = total + np.einsum("ab,abi,abj->ij", w, mean, mean)
        total = total + np.einsum("ab,abi,abj->ij", w, half, half) / 3
    return total / FOURPI


# Exact test: two thin coplanar strips midway between grounded plates.
def strip_modes(h):
    x, y = np.arange(round(560 / h) + 1) * h, np.arange(round(100 / h) + 1) * h
    X, Y = np.meshgrid(x, y, indexing="ij")
    A = network(x, y, np.ones((len(x) - 1, len(y) - 1)))
    strips = [((Y == 50) & (X >= a) & (X <= a + 60)).ravel()
              for a in (200, 300)]
    U = fields(A, strips, ((Y == 0) | (Y == 100)).ravel())
    c = np.array(strips, float) @ (A @ U) / FOURPI
    return np.array([c[0, 0] + c[0, 1], c[0, 0] - c[0, 1]])


strip_num = 2 * strip_modes(1.25) - strip_modes(2.5)
t_w, t_ws = np.tanh(np.pi * 0.6 / 2), np.tanh(np.pi * 1.0 / 2)
k2 = np.array([t_w * t_ws, t_w / t_ws]) ** 2
strip_exact = ellipk(k2) / ellipk(1 - k2) / np.pi
strip_err = np.max(np.abs(strip_num / strip_exact - 1))
assert strip_err < 3e-3, strip_err

# Floating lines on three meshes.
runs = []
for h in (10., 5., 2.5):
    g = structure(h)
    runs.append(floating_potentials(g))
c, lam0, V, phi = runs[-1]
V_change = np.max(np.abs(V - runs[1][2]))
order = np.log2((runs[0][0][1, 1] - runs[1][0][1, 1])
                / (runs[1][0][1, 1] - c[1, 1]))
order_corner = 4 / np.pi * np.arctan(np.sqrt(1 + 2 / EPS_OX))
assert abs(order - order_corner) < 0.35, (order, order_corner)
assert V_change < 0.03 * np.max(np.abs(V)), V_change
V_high = floating_potentials(structure(10., top=4000.))[2]
top_change = np.max(np.abs(V_high - runs[0][2]))
assert top_change < 0.01, top_change

# Signs, positivity, contour charges, symmetry and Green's identity.
off = c[~np.eye(3, dtype=bool)]
assert np.all(off < 0) and np.all(c.sum(axis=0) > 0)
assert np.all(np.linalg.eigvalsh((c + c.T) / 2) > 0)
U = phi[:, :3].reshape(*g["shape"], 3)
c_contour = np.array([[contour_charge(g, U[:, :, j], *LINES[i])
                       for j in range(3)] for i in range(3)])
c_surface = np.array([[surface_gradient_charge(g, U[:, :, j], *LINES[i])
                       for j in range(3)] for i in range(3)])
scale = np.max(c)
asym = np.max(np.abs(c - c.T)) / scale
asym_contour = np.max(np.abs(c_contour - c_contour.T)) / scale
asym_surface = np.max(np.abs(c_surface - c_surface.T)) / scale
err_contour = np.max(np.abs(c_contour - c)) / scale
err_surface = np.max(np.abs(c_surface - c)) / scale
err_energy = np.max(np.abs(energy_matrix(g, U) - c)) / scale
assert asym < 1e-9 and asym_contour < 2e-3 and err_contour < 2e-3
assert err_surface > 5 * err_contour and asym_surface > asym_contour
assert err_energy < 0.03, err_energy

# Gauss's law: substrate charge from its own wall gradient.
c_sub = np.array([-EPS_OX * trapezoid(substrate_slope(g, U[:, :, j]), g["x"])
                  / FOURPI for j in range(3)])
gauss_unit = np.max(np.abs(c.sum(axis=0) + c_sub)) / scale
assert gauss_unit < 3e-3, gauss_unit
total = (phi[:, 3] + phi[:, :3] @ V).reshape(g["shape"])
wall = substrate_slope(g, total)
lam_sub = -EPS_OX * trapezoid(wall, g["x"]) / (FOURPI * K)
q_ins = g["q"].sum()
balance = LAM.sum() + q_ins + lam_sub
assert abs(balance) < 3e-3 * LAM.sum(), balance

# Reciprocity against the direct induced charge.
B = np.array(g["bodies"], float)
lam0_direct = B @ (g["A"] @ phi[:, 3]) / (FOURPI * K) - B @ g["q"]
recip_err = np.max(np.abs(lam0_direct - lam0))
assert recip_err < 1e-8, recip_err

# Floating bodies of huge permittivity with charge put inside: no c used.
gd = structure(5., eps_poly=1e7)
q_all = gd["q"].copy().reshape(gd["shape"])
for (a, b), lam in zip(LINES, LAM):
    q_all[round((a + b) / 2 / 5), round(150 / 5)] += lam
phi_d = fields(gd["A"], [], gd["ground"], q_all.ravel())[:, 0]
direct_err = max(np.max(np.abs(phi_d[body] - v))
                 for body, v in zip(gd["bodies"], runs[1][2]))
assert direct_err < 1e-3, direct_err

# Sizes of neglected effects, with rough typical inputs.
T, N_A, N_POLY, SHEATH, N_GAS = 330., 1e23, 1e26, 1e5, 1e17
EPS_SI = 11.7 * sc.epsilon_0
kT = sc.k * T
n_i = 1e16 * (T / 300) ** 1.5 * np.exp(1.12 * sc.e / (2 * sc.k)
                                       * (1 / 300 - 1 / T))
D_sub = EPS_OX * sc.epsilon_0 * np.max(wall) * 1e9
assert D_sub > 0


def silicon_charge_excess(v):
    return (2 * EPS_SI * kT * N_A * (np.exp(-v) + v - 1 + (n_i / N_A) ** 2
            * (np.exp(v) - v - 1)) - D_sub ** 2)


bend = brentq(silicon_charge_excess, 1e-9, 80) * kT / sc.e
bend_deep = D_sub ** 2 / (2 * EPS_SI * sc.e * N_A)
n_ox = round(T_OX / g["h"])
ox = total[:, :n_ox + 1]
ex, ey = np.diff(ox, axis=0) / g["h"], np.diff(ox, axis=1) / g["h"]
F_peak = np.max(np.hypot((ex[:, 1:] + ex[:, :-1]) / 2,
                         (ey[1:] + ey[:-1]) / 2)) * 1e9
F_mean = np.max(np.abs(V)) / T_OX * 1e9
poly_bend = (EPS_OX * sc.epsilon_0 * F_peak) ** 2 / (2 * EPS_SI * sc.e * N_POLY)
barrier, m_ox = 3.1 * sc.e, 0.42 * sc.m_e
fn_exponent = (4 * np.sqrt(2 * m_ox) * barrier ** 1.5
               / (3 * sc.hbar * sc.e * F_peak))
fn_log = (np.log10(sc.e ** 3 * F_peak ** 2 * sc.m_e / m_ox
                   / (16 * np.pi ** 2 * sc.hbar * barrier) * 1e-4)
          - fn_exponent / np.log(10))
q_top = np.zeros(g["shape"])
q_top[:-1, -1] += SHEATH * 1e-9 * g["h"] / 2 / (FOURPI * K)
q_top[1:, -1] += SHEATH * 1e-9 * g["h"] / 2 / (FOURPI * K)
V_sheath = np.linalg.solve(c, K * (q_top.ravel() @ phi[:, :3]))
gas_charge = N_GAS * WIDTH * (g["y"][-1] - T_OX) * 1e-27


def row(label, values, unit, digits=4):
    print(f"{label}: " + " ".join(f"{v:.{digits}f}" for v in values), unit)


print(f"K = e/(4 pi eps0): {K:.5f} V nm")
print(f"capacitance factor 4 pi eps0: {TO_PF_M:.3f} pF/m")
row("relative permittivity oxide, resist", [EPS_OX, EPS_MASK], "", 1)
row("surface charge floor, resist wall", [FLOOR_UC, MASK_UC], "uC/cm2", 2)
row("prescribed line charges", LAM, "e/nm", 2)
print(f"finest mesh: {g['h']} nm, nodes: {g['q'].size}")
row("strip test even, odd c: numeric", strip_num, "", 5)
row("strip test even, odd c: exact", strip_exact, "", 5)
for i in range(3):
    row(f"c row {i + 1} (dimensionless)", c[i], "")
row("c substrate row, wall gradient", c_sub, "")
for i in range(3):
    row(f"capacitance row {i + 1}", c[i] * TO_PF_M, "pF/m", 2)
print(f"asymmetry/max c, node charges: {asym:.1e}")
print(f"asymmetry/max c, contour: {asym_contour:.1e}")
print(f"asymmetry/max c, surface gradient: {asym_surface:.1e}")
print(f"difference from node charge/max c, contour: {err_contour:.1e}")
print(f"difference from node charge/max c, surface gradient: {err_surface:.1e}")
print(f"energy-integral difference/max c: {err_energy:.1e}")
print(f"unit-field Gauss imbalance/max c: {gauss_unit:.1e}")
row("induced charges lam0 (last two decimals not converged)", lam0, "e/nm")
print(f"reciprocity difference: {recip_err:.1e} e/nm")
row("line potentials V", V, "V", 3)
row("part from line charges", np.linalg.solve(c, K * LAM), "V", 3)
row("part from insulator charge", np.linalg.solve(c, -K * lam0), "V", 3)
row("uncoupled estimate K lam/c_ii", K * LAM / np.diag(c), "V", 3)
row("trench-floor centre potentials",
    [total[round(xm / g["h"]), n_ox] for xm in (350, 625)], "V", 3)
row("charge: lines, insulators, substrate",
    [LAM.sum(), q_ins, lam_sub], "e/nm")
print(f"charge imbalance: {balance:.1e} e/nm")
row("V on 10 nm mesh", runs[0][2], "V", 3)
row("V on 5 nm mesh", runs[1][2], "V", 3)
print(f"largest V change, last refinement: {V_change:.4f} V")
print(f"order of c_22 observed, corner: {order:.2f}, {order_corner:.2f}")
print(f"V change, top at 4000 not 2000 nm: {top_change:.1e} V")
print(f"huge-permittivity check, 5 nm mesh: {direct_err:.1e} V")
print(f"rough inputs: T {T:.0f} K, substrate doping {N_A / 1e6:.0e} cm-3")
print(f"rough poly doping: {N_POLY / 1e6:.0e} cm-3")
print(f"substrate band bending, equilibrium: {bend:.2f} V")
print(f"substrate band bending, deep depletion, local upper bound: {bend_deep:.2f} V")
print(f"poly band bending at mesh-dependent peak field: {poly_bend:.4f} V")
print(f"largest V/t_ox: {F_mean / 1e8:.2f} MV/cm")
print(f"peak oxide cell field (corner, grows on refinement): {F_peak / 1e8:.2f} MV/cm (rough limit 10)")
print(f"log10 of tunnel formula in A/cm2 at this peak (anode, no emission): {fn_log:.1f}")
print(f"rough sheath field: {SHEATH / 1e8:.0e} MV/cm")
row("V shift by sheath field", V_sheath, "V")
print(f"gas charge at {N_GAS / 1e6:.0e} cm-3: {gas_charge:.1e} e/nm")
print("all tests passed")
```

Printed output:

```
K = e/(4 pi eps0): 1.43996 V nm
capacitance factor 4 pi eps0: 111.265 pF/m
relative permittivity oxide, resist: 3.9 3.0 
surface charge floor, resist wall: 0.20 -0.05 uC/cm2
prescribed line charges: 2.00 5.00 2.50 e/nm
finest mesh: 2.5 nm, nodes: 104661
strip test even, odd c: numeric: 0.30576 0.36434 
strip test even, odd c: exact: 0.30577 0.36441 
c row 1 (dimensionless): 0.8464 -0.1971 -0.0162 
c row 2 (dimensionless): -0.1971 1.0604 -0.1262 
c row 3 (dimensionless): -0.0162 -0.1262 0.8083 
c substrate row, wall gradient: -0.6331 -0.7371 -0.6659 
capacitance row 1: 94.17 -21.93 -1.80 pF/m
capacitance row 2: -21.93 117.98 -14.04 pF/m
capacitance row 3: -1.80 -14.04 89.93 pF/m
asymmetry/max c, node charges: 2.6e-17
asymmetry/max c, contour: 1.4e-15
asymmetry/max c, surface gradient: 3.4e-04
difference from node charge/max c, contour: 9.9e-14
difference from node charge/max c, surface gradient: 4.5e-02
energy-integral difference/max c: 1.3e-03
unit-field Gauss imbalance/max c: 1.7e-13
induced charges lam0 (last two decimals not converged): 0.1249 -0.4162 -0.0020 e/nm
reciprocity difference: 3.9e-16 e/nm
line potentials V: 5.417 9.074 5.983 V
part from line charges: 5.497 8.513 5.893 V
part from insulator charge: -0.080 0.561 0.090 V
uncoupled estimate K lam/c_ii: 3.403 6.790 4.454 V
trench-floor centre potentials: 6.730 6.654 V
charge: lines, insulators, substrate: 9.5000 1.2483 -10.7483 e/nm
charge imbalance: 2.3e-12 e/nm
V on 10 nm mesh: 5.387 9.020 5.939 V
V on 5 nm mesh: 5.408 9.057 5.969 V
largest V change, last refinement: 0.0168 V
order of c_22 observed, corner: 1.17, 1.13
V change, top at 4000 not 2000 nm: 1.1e-04 V
huge-permittivity check, 5 nm mesh: 7.1e-06 V
rough inputs: T 330 K, substrate doping 1e+17 cm-3
rough poly doping: 1e+20 cm-3
substrate band bending, equilibrium: 0.92 V
substrate band bending, deep depletion, local upper bound: 2.79 V
poly band bending at mesh-dependent peak field: 0.0195 V
largest V/t_ox: 0.91 MV/cm
peak oxide cell field (corner, grows on refinement): 2.33 MV/cm (rough limit 10)
log10 of tunnel formula in A/cm2 at this peak (anode, no emission): -38.2
rough sheath field: 1e-03 MV/cm
V shift by sheath field: 0.0035 0.0034 0.0036 V
gas charge at 1e+11 cm-3: 1.9e-04 e/nm
all tests passed
```
